# Magnetic breakdown through a Bragg gap as a Landau-Zener transition: a numerical check

```python
"""Magnetic breakdown at one Bragg gap.

Result under test:
    P = exp(-B0/B),   B0 = pi*Eg**2 / (4*hbar*e*vx*vy)
P  : probability that an electron stays on its free orbit (jumps the gap)
Eg : full energy gap at the Bragg plane, twice the Fourier coupling
vx, vy : speeds normal and parallel to the Bragg plane, without the gap
B  : magnetic field normal to the orbit plane
G  : wave number of the periodic potential Eg*cos(G*x)

The independent test propagates a wave packet in the full cosine potential
and magnetic field.  In Landau gauge with zero canonical y momentum this is
a one-dimensional oscillator plus a cosine.  Lengths are in nm, energies in
eV and times in s, unless a name or comment says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import fft, ifft, fftfreq
from scipy.integrate import quad, solve_ivp

hbar, charge, mass = const.hbar, const.e, const.m_e
hbar_ev = hbar / charge
kinetic = hbar**2 / (2 * mass * charge) * 1e18     # eV nm^2


def speeds(energy, G):
    """Free-electron speeds (m/s) where the orbit meets the Bragg plane."""
    kx = G / 2
    ky = np.sqrt(energy / kinetic - kx**2)
    return hbar * kx * 1e9 / mass, hbar * ky * 1e9 / mass


def breakdown_field(energy, G, gap):
    vx, vy = speeds(energy, G)
    return np.pi * (gap * charge)**2 / (4 * hbar * charge * vx * vy)


def packet_transmission(energy, G, gap, B, dt=1e-16, points=8192):
    """Fraction of a packet that passes the Bragg condition unreflected."""
    length2 = hbar / (charge * B) * 1e18           # magnetic length squared
    omega = charge * B / mass
    k_orbit = np.sqrt(energy / kinetic)
    k_bragg = G / 2
    margin = 1.0                                  # nm^-1 before and after
    start = np.arcsin((k_bragg - margin) / k_orbit)
    cross = np.arcsin(k_bragg / k_orbit)
    end = np.arcsin((k_bragg + margin) / k_orbit)
    radius = length2 * k_orbit
    width = 800.0
    dx = width / points
    x = -radius * np.cos(cross) + (np.arange(points) - points / 2) * dx
    k = 2 * np.pi * fftfreq(points, dx)
    x_start = -radius * np.cos(start)
    psi = np.exp(-(x - x_start)**2 / (2 * length2)
                 + 1j * k_orbit * np.sin(start) * (x - x_start))
    psi /= np.sqrt(np.sum(abs(psi)**2) * dx)
    duration = (end - start) / omega
    steps = int(np.ceil(duration / dt))
    step = duration / steps
    potential = kinetic * x**2 / length2**2 + gap * np.cos(G * x)
    half_v = np.exp(-0.5j * potential * step / hbar_ev)
    full_v = half_v**2
    full_t = np.exp(-1j * kinetic * k**2 * step / hbar_ev)
    psi = psi * half_v
    for n in range(steps):
        psi = ifft(full_t * fft(psi))
        psi *= full_v if n < steps - 1 else half_v
    x_transmitted = -radius * np.cos(end)
    x_reflected = -radius * np.cos(end - 2 * cross)
    cut = 0.5 * (x_transmitted + x_reflected)
    density = abs(psi)**2 * dx
    assert abs(density.sum() - 1) < 1e-8
    return density[x > cut].sum()


def contour_amplitudes(tau, gamma):
    """Two-state amplitudes from an integral passing above omega = 0."""
    s = np.linspace(-16, 16, 16001)
    direction = np.exp(1j * np.pi / 4)
    w = 1j + s * direction
    log_w = np.log(w / 1j) + 0.5j * np.pi          # cut points downwards
    f = np.exp(-1j * w * tau + 0.5j * w**2 - 1j * gamma**2 * log_w)
    ds = s[1] - s[0]
    return np.array([np.sum(f), np.sum(gamma * f / w)]) * direction * ds


# Landau-Zener: contour solution against direct integration of
# i a' = tau*a + gamma*b,  i b' = gamma*a.
print("TWO-STATE SWEEP (dimensionless)")
for gamma in (0.25, 0.45):
    initial = contour_amplitudes(-6.0, gamma)
    norm = np.sum(abs(initial)**2)
    expected_norm = 2 * np.pi * np.exp(2 * np.pi * gamma**2)
    assert abs(norm / expected_norm - 1) < 1e-7

    def rhs(tau, y):
        return [-1j * (tau * y[0] + gamma * y[1]), -1j * gamma * y[0]]

    run = solve_ivp(rhs, (-6, 40), initial, method="DOP853",
                    t_eval=[5, 40], rtol=1e-10, atol=1e-11)
    assert run.success
    contour_late = contour_amplitudes(5.0, gamma)
    assert np.max(abs(run.y[:, 0] - contour_late)) < 1e-5
    _, vectors = np.linalg.eigh([[40.0, gamma], [gamma, 0.0]])
    survival = abs(vectors[:, 1] @ run.y[:, 1])**2 / norm
    formula = np.exp(-2 * np.pi * gamma**2)
    assert abs(survival - formula) < 1e-3
    print(f"gamma={gamma:.2f}: integrated P={survival:.5f}, "
          f"formula P={formula:.5f}")

# Round model parameters for a simple metal with a small secondary gap.
energy, G, gap, B_ref = 6.0, 16.0, 0.060, 10.0
vx, vy = speeds(energy, G)
B0 = breakdown_field(energy, G, gap)
kx = G / 2
ky = np.sqrt(energy / kinetic - kx**2)

# Full wave-packet tests: vary field, gap, G and orbit energy.
print("WAVE PACKET IN FULL COSINE POTENTIAL")
cases = [(6.0, 16.0, 0.060, 5.0), (6.0, 16.0, 0.060, 10.0),
         (6.0, 16.0, 0.060, 20.0), (6.0, 12.0, 0.060, 10.0),
         (4.0, 16.0, 0.090, 20.0)]
packet_results = []
for case in cases:
    measured = packet_transmission(*case)
    predicted = np.exp(-breakdown_field(*case[:3]) / case[3])
    packet_results.append(measured)
    print(f"E={case[0]:.0f} eV, G={case[1]:.0f} nm^-1, "
          f"Eg={1e3*case[2]:.0f} meV, B={case[3]:.0f} T: "
          f"packet {measured:.4f}, formula {predicted:.4f}")
    # A bare plane-wave start puts a little weight in the other band,
    # which accounts for most of the small difference.
    assert abs(measured - predicted) < 0.01
fine_time = packet_transmission(energy, G, gap, B_ref, dt=5e-17)
fine_mesh = packet_transmission(energy, G, gap, B_ref, points=16384)
time_shift = abs(fine_time - packet_results[1])
mesh_shift = abs(fine_mesh - packet_results[1])
assert max(time_shift, mesh_shift) < 1e-3
print(f"Shift of P at 10 T, half time step: {time_shift:.1e}")
print(f"Shift of P at 10 T, half mesh spacing: {mesh_shift:.1e}")

# Gap with many plane waves, compared with the two-wave value.
orders = np.arange(-6, 7)
matrix = np.diag(kinetic * (G / 2 + orders * G)**2)
matrix += gap / 2 * (np.eye(13, k=1) + np.eye(13, k=-1))
levels = np.linalg.eigvalsh(matrix)
full_gap = levels[1] - levels[0]
gap_shift = full_gap / gap - 1
assert abs(gap_shift) < 0.01

# Forbidden area at imaginary normal wave number, using the curved orbit.
kappa_max = gap / (4 * kinetic * kx)


def area_integrand(angle):
    kappa = kappa_max * np.sin(angle)
    splitting = gap / 2 * np.cos(angle) / kinetic
    outer = np.sqrt(ky**2 + kappa**2 + splitting)
    inner = np.sqrt(ky**2 + kappa**2 - splitting)
    return (outer - inner) * kappa_max * np.cos(angle)


area = quad(area_integrand, -np.pi / 2, np.pi / 2, epsabs=1e-13)[0]
B0_area = hbar / charge * area * 1e18
curvature_shift = B0_area / B0 - 1
assert abs(curvature_shift) < 1e-3

# Scales of the example and of effects left out.
alpha = 2 * charge * vx * vy * B_ref               # J/s
passage = np.sqrt(hbar / alpha) + gap * charge / (2 * alpha)
scattering_time = 10e-12
cyclotron = hbar_ev * charge * B_ref / mass
thermal = const.k * 4.0 / charge
zeeman = const.physical_constants["Bohr magneton"][0] * B_ref / charge
parallel_energy = mass * vy**2 / charge
heavy_ratio = 1.2
B0_heavy = (np.pi * (gap * charge)**2
            / (4 * hbar * charge * (vx / heavy_ratio) * (vy / heavy_ratio)))
assert cyclotron < gap
assert passage < scattering_time

print("WORKED EXAMPLE")
print(f"In-plane energy: {energy:.1f} eV")
print(f"Potential wave number G: {G:.1f} nm^-1")
print(f"Full gap Eg: {1e3*gap:.1f} meV")
print(f"Crossing kx: {kx:.3f} nm^-1")
print(f"Crossing ky: {ky:.3f} nm^-1")
print(f"Speed vx: {vx:.4e} m/s")
print(f"Speed vy: {vy:.4e} m/s")
print(f"Breakdown field B0: {B0:.3f} T = {1e4*B0:.3e} gauss")
print(f"Field for P=1/2: {B0/np.log(2):.3f} T")
for B in (1.0, 2.0, 5.0, 10.0, 20.0):
    print(f"P at {B:.0f} T: {np.exp(-B0/B):.4f}")
print(f"Sweep rate at 10 T: {alpha/charge*1e-12:.3f} eV/ps")
print(f"gamma squared at 10 T: {(gap*charge/2)**2/(hbar*alpha):.5f}")
print(f"Equivalent electric field vy*B at 10 T: {vy*B_ref/1e8:.4f} MV/cm")
print(f"Cyclotron energy at 10 T: {1e3*cyclotron:.3f} meV")
print(f"Field where cyclotron energy equals Eg: "
      f"{mass*gap/hbar:.1f} T")
print(f"Forbidden area: {area:.5e} nm^-2")
print("NEGLECTED EFFECTS")
print(f"B0 from curved-orbit area: {B0_area:.5f} T")
print(f"Relative B0 shift from orbit curvature: {curvature_shift:.2e}")
print(f"Relative gap shift from other plane waves: {gap_shift:.2e}")
print(f"Thermal energy at 4 K: {1e3*thermal:.3f} meV")
print(f"Relative B0 change for that energy: {thermal/parallel_energy:.2e}")
print(f"Zeeman shift per spin at 10 T (g=2): {1e3*zeeman:.3f} meV")
print(f"Relative B0 change for that shift: {zeeman/parallel_energy:.2e}")
print(f"Passage time scale at 10 T: {1e15*passage:.2f} fs")
print(f"Assumed scattering time: {1e12*scattering_time:.1f} ps")
print(f"Rough scattering chance in passage: {passage/scattering_time:.2e}")
print(f"B0 for 20% heavier mass, same k and Eg: {B0_heavy:.3f} T")
print(f"P at 10 T for that mass: {np.exp(-B0_heavy/B_ref):.4f}")
print("all assertions hold")
```

It prints:

```
TWO-STATE SWEEP (dimensionless)
gamma=0.25: integrated P=0.67523, formula P=0.67523
gamma=0.45: integrated P=0.28017, formula P=0.28017
WAVE PACKET IN FULL COSINE POTENTIAL
E=6 eV, G=16 nm^-1, Eg=60 meV, B=5 T: packet 0.4363, formula 0.4366
E=6 eV, G=16 nm^-1, Eg=60 meV, B=10 T: packet 0.6603, formula 0.6607
E=6 eV, G=16 nm^-1, Eg=60 meV, B=20 T: packet 0.8123, formula 0.8129
E=6 eV, G=12 nm^-1, Eg=60 meV, B=10 T: packet 0.6152, formula 0.6159
E=4 eV, G=16 nm^-1, Eg=90 meV, B=20 T: packet 0.4935, formula 0.4946
Shift of P at 10 T, half time step: 1.6e-06
Shift of P at 10 T, half mesh spacing: 2.6e-08
WORKED EXAMPLE
In-plane energy: 6.0 eV
Potential wave number G: 16.0 nm^-1
Full gap Eg: 60.0 meV
Crossing kx: 8.000 nm^-1
Crossing ky: 9.669 nm^-1
Speed vx: 9.2614e+05 m/s
Speed vy: 1.1193e+06 m/s
Breakdown field B0: 4.144 T = 4.144e+04 gauss
Field for P=1/2: 5.978 T
P at 1 T: 0.0159
P at 2 T: 0.1259
P at 5 T: 0.4366
P at 10 T: 0.6607
P at 20 T: 0.8129
Sweep rate at 10 T: 20.733 eV/ps
gamma squared at 10 T: 0.06595
Equivalent electric field vy*B at 10 T: 0.1119 MV/cm
Cyclotron energy at 10 T: 1.158 meV
Field where cyclotron energy equals Eg: 518.3 T
Forbidden area: 6.29559e-03 nm^-2
NEGLECTED EFFECTS
B0 from curved-orbit area: 4.14383 T
Relative B0 shift from orbit curvature: 3.41e-06
Relative gap shift from other plane waves: -2.37e-06
Thermal energy at 4 K: 0.345 meV
Relative B0 change for that energy: 4.84e-05
Zeeman shift per spin at 10 T (g=2): 0.579 meV
Relative B0 change for that shift: 8.13e-05
Passage time scale at 10 T: 7.08 fs
Assumed scattering time: 10.0 ps
Rough scattering chance in passage: 7.08e-04
B0 for 20% heavier mass, same k and Eg: 5.967 T
P at 10 T for that mass: 0.5506
all assertions hold
```
